# Thermal screening wavevector of a two-dimensional electron sheet with parabolic bands: test program

```python
"""Finite-temperature screening by a two-dimensional parabolic band.
Result under test: q_s = q_TF*(1-exp(-EF/kT)), with EF = n/D,
q_TF = e^2 D/(2 eps0 kappa), D = g m/(2 pi hbar^2); hot limit
q_D = e^2 n/(2 eps0 kappa kT).  n: sheet density, g: spin times valley
degeneracy, kappa: mean dielectric constant of the surroundings.
Internal units: eV, nm.  Wavevector scale k_th = sqrt(2 m kT)/hbar.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, j0, struve, y0

HBAR2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # eV nm^2
COULOMB = sc.e / (4*np.pi*sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
KB = sc.k / sc.e                                # eV/K

# Rough typical values for monolayer MoS2 between HfO2 layers
mass, g, kappa, n, T = 0.5, 4, 18.0, 0.05, 300.0
gate_distance = 10.0                            # nm, on both sides
thickness, layer_par, layer_perp = 0.65, 15.0, 6.0
spin_split = 0.003                              # eV
q_valley_mass, q_valley_count = 0.7, 6          # one spin state per valley


def dos(m, deg):
    return deg*m / (2*np.pi*HBAR2_M0)


def screening(density, temp):
    x = density / (D*KB*temp)
    return q_tf * -np.expm1(-x)


D = dos(mass, g)
q_tf = 2*np.pi*COULOMB*D/kappa
kT = KB*T
EF = n/D
x0 = EF/kT
eta0 = np.log(np.expm1(x0))
mu = kT*eta0
occupation = -np.expm1(-x0)
q_s = screening(n, T)
q_debye = 2*np.pi*COULOMB*n/(kappa*kT)
k_th = np.sqrt(2*mass*kT/HBAR2_M0)


# Density by quadrature, inversion for mu, numerical derivative
def density_quad(eta, temp):
    top = max(eta, 0) + 40
    val = quad(lambda u: expit(eta-u), 0, top,
               epsabs=0, epsrel=1e-11, limit=200)[0]
    return D*KB*temp*val


def stiffness_quad(density, temp):
    eta = brentq(lambda y: density_quad(y, temp)-density, -15, 60,
                 xtol=1e-12)
    h = 0.01
    slope = (density_quad(eta+h, temp)-density_quad(eta-h, temp))/(2*h)
    return slope/(KB*temp), eta


for temp in (30.0, 77.0, 300.0, 1000.0):
    numeric, eta = stiffness_quad(n, temp)
    assert abs(2*np.pi*COULOMB*numeric/kappa/screening(n, temp)-1) < 1e-4
    assert abs(expit(eta) + np.expm1(-n/(D*KB*temp))) < 1e-7
assert abs(stiffness_quad(n, 10.0)[0]/D - 1) < 1e-4
dilute = 0.001
x_dilute = dilute/(D*kT)
debye_ratio = stiffness_quad(dilute, T)[0]*kT/dilute
assert abs(debye_ratio - (1-x_dilute/2)) < x_dilute**2


# Static polarizability from its definition, summed over the k plane
def polarizability_sum(q, eta):
    step = 0.04
    k = (np.arange(-200, 200)+0.5)*step
    kx, ky = np.meshgrid(k, k)
    e1 = (kx-q/2)**2 + ky**2 - eta
    e2 = (kx+q/2)**2 + ky**2 - eta
    d = 2*kx*q
    ratio = np.sinh(d/2)/(2*d*np.cosh(e1/2)*np.cosh(e2/2))
    return ratio.sum()*step**2/np.pi


def polarizability(q, eta):
    return quad(lambda t: np.sin(t)*expit(eta-(q*np.sin(t)/2)**2),
                0, np.pi/2)[0]


assert abs(polarizability_sum(0.01, eta0)/occupation - 1) < 1e-4
for q in (1.0, 2.0, 3.0):
    assert abs(polarizability_sum(q, eta0)/polarizability(q, eta0)-1) < 1e-5


# Poisson equation across the sheet; grounded planes at +-half_width
def sheet_potential(q, half_width, par, perp, induced=0.0):
    h = 0.0125
    N = round(half_width/h)
    z = (np.arange(-N, N)+0.5)*h
    ep, ez = par(z), perp(z)
    diag = (ez[:-1]+ez[1:])/h + q*q*h*(ep[:-1]+ep[1:])/2
    diag[N-1] += induced
    ab = np.zeros((3, 2*N-1))
    ab[0, 1:] = ab[2, :-1] = -ez[1:-1]/h
    ab[1] = diag
    source = np.zeros(2*N-1)
    source[N-1] = 1.0                           # sheet charge / eps0
    return solve_banded((1, 1), ab, source)[N-1]


def two_sides(z):
    return np.where(z > 0, 3.9, 18.0)


mean_kappa = (3.9+18.0)/2
stiff = stiffness_quad(n, T)[0]
phi = sheet_potential(0.5, 40, two_sides, two_sides, 4*np.pi*COULOMB*stiff)
qs_mixed = q_s*kappa/mean_kappa
assert abs(phi*2*mean_kappa*(0.5+qs_mixed) - 1) < 1e-4


# Finite layer with its own dielectric constants, charge at the midplane
def kappa_layer(q):
    geo = np.sqrt(layer_par*layer_perp)
    r = (geo-kappa)/(geo+kappa)
    r *= np.exp(-q*thickness*np.sqrt(layer_par/layer_perp))
    return geo*(1-r)/(1+r)


def layered(inside):
    return lambda z: np.where(abs(z) < thickness/2, inside, kappa)


phi = sheet_potential(k_th, 40, layered(layer_par), layered(layer_perp))
assert abs(phi*2*k_th*kappa_layer(k_th) - 1) < 1e-3


def uniform(z):
    return np.full_like(z, kappa)


# Grounded gates multiply the bare denominator by coth(q*distance)
phi = sheet_potential(0.1, gate_distance, uniform, uniform)
assert abs(phi*2*kappa*0.1/np.tanh(0.1*gate_distance) - 1) < 1e-4


# Point-charge potential energy divided by e^2 q_s/(4 pi eps0 kappa)
def screened(a):                                # a = q_s*r
    return 1/a - np.pi/2*(struve(0, a)-y0(a))


fourier = mp.quadosc(lambda u: mp.besselj(0, u)/(u+2), [0, mp.inf],
                     period=2*mp.pi)
assert abs(screened(2.0) - (0.5-float(fourier))) < 1e-6
assert abs(screened(40.0)*40**3 - 1) < 0.01
coulomb_kappa = COULOMB/kappa
r_linear = brentq(lambda a: coulomb_kappa*q_s*screened(a)-kT,
                  1e-3, 20)/q_s


# Further bands at the same total density
def stiffness_bands(bands):
    def excess(m):
        return sum(d*kT*np.logaddexp(0, (m-e)/kT) for e, d in bands)-n
    level = brentq(excess, -1, 1, xtol=1e-13)
    return sum(d*expit((level-e)/kT) for e, d in bands)


base = D*occupation
split_change = stiffness_bands([(0, D/2), (spin_split, D/2)])/base-1
D_q = dos(q_valley_mass, q_valley_count)
valley_change = {gap: stiffness_bands([(0, D), (gap, D_q)])/base-1
                 for gap in (0.1, 0.2)}


# First-order exchange free energy = -g*C*k_th^3/(4 pi) * this integral
def exchange_integral(x):
    eta = np.log(np.expm1(x))
    k = np.linspace(0, np.sqrt(max(eta, 0)+40), 1201)
    r = np.linspace(0, 40, 801)
    weight = k*expit(eta-k*k)
    rho = simpson(weight*j0(np.outer(r, k)), x=k, axis=1)
    return simpson(rho**2, x=r)


assert abs(exchange_integral(0.001)/1e-6/(np.sqrt(np.pi/2)/4)-1) < 0.01
assert abs(exchange_integral(25.0)/125/(4/(3*np.pi))-1) < 0.02
h = 0.05
curvature = (exchange_integral(x0+h)-2*exchange_integral(x0)
             + exchange_integral(x0-h))/h**2
exchange_share = coulomb_kappa*k_th/kT*curvature*occupation
coupling = coulomb_kappa*np.sqrt(np.pi*n)/kT

print("INPUTS (rough typical values)")
print(f"mass {mass} m0; degeneracy {g}; kappa {kappa:.0f}")
print(f"density {n*1e14:.1e} cm^-2; temperature {T:.0f} K")
print(f"gate distance {gate_distance:.0f} nm; layer {thickness} nm")
print(f"layer constants: in-plane {layer_par:.0f}, normal {layer_perp:.0f}")
print(f"spin splitting {spin_split*1e3:.0f} meV")
print(f"Q valleys: {q_valley_count}, mass {q_valley_mass} m0, one spin each")
print("MAIN RESULTS")
print(f"density of states D = {D*1e14:.3e} eV^-1 cm^-2")
print(f"kT = {kT*1e3:.2f} meV; EF = {EF*1e3:.2f} meV")
print(f"EF/kT = {x0:.4f}; chemical potential = {mu*1e3:.2f} meV")
print(f"factor 1-exp(-EF/kT) = {occupation:.4f}")
print(f"wrong factor 1-exp(-mu/kT) = {-np.expm1(-mu/kT):.4f}")
print(f"q_TF = {q_tf:.4f} nm^-1")
print(f"q_s = {q_s:.4f} nm^-1 = {q_s*1e7:.3e} cm^-1")
print(f"Debye q_D = {q_debye:.4f} nm^-1; q_D/q_s = {q_debye/q_s:.4f}")
print(f"1/q_s = {1/q_s:.3f} nm")
print("TEMPERATURE at the example density: T, factor, q_s")
for temp in (77, 200, 300, 400):
    qt = screening(n, temp)
    print(f"{temp} K: {qt/q_tf:.4f}, {qt:.4f} nm^-1")
print("DENSITY at the example temperature: n, EF/kT, q_s, q_D")
for dens in (0.01, 0.05, 0.10, 0.20):
    qd = 2*np.pi*COULOMB*dens/(kappa*kT)
    print(f"{dens*1e14:.0e} cm^-2: {dens/(D*kT):.3f}, "
          f"{screening(dens, T):.4f} nm^-1, {qd:.4f} nm^-1")
print("NEGLECTED EFFECTS")
print(f"thermal wavevector k_th = {k_th:.4f} nm^-1")
for mult in (1, 2):
    q = mult*k_th
    pol = polarizability(mult, eta0)/occupation
    kap = kappa_layer(q)
    change = kappa*(q+q_s)/(kap*q+kappa*q_s*pol)-1
    print(f"q = {mult} k_th: polarizability ratio {pol:.4f}")
    print(f"  layer kappa {kap:.2f}; both: interaction {100*change:+.1f} %")
gate_change = 1/np.tanh(k_th*gate_distance)-1
print(f"gates, bare denominator at k_th: {100*gate_change:+.4f} %")
print(f"spin splitting: q_s changes {100*split_change:+.2f} %")
for gap, change in valley_change.items():
    print(f"Q valleys at {gap:.1f} eV: q_s changes {100*change:+.2f} %")
print(f"constant q_s, kappa: impurity energy is kT at r = {r_linear:.3f} nm")
print(f"mean electron distance 1/sqrt(pi n) = {1/np.sqrt(np.pi*n):.3f} nm")
print(f"Coulomb energy at that distance / kT = {coupling:.3f}")
print(f"uniform kappa: bare exchange lowers dmu/dn by {100*exchange_share:.1f} %")
print("OK")
```

Running it gives:

```
INPUTS (rough typical values)
mass 0.5 m0; degeneracy 4; kappa 18
density 5.0e+12 cm^-2; temperature 300 K
gate distance 10 nm; layer 0.65 nm
layer constants: in-plane 15, normal 6
spin splitting 3 meV
Q valleys: 6, mass 0.7 m0, one spin each
MAIN RESULTS
density of states D = 4.177e+14 eV^-1 cm^-2
kT = 25.85 meV; EF = 11.97 meV
EF/kT = 0.4630; chemical potential = -13.69 meV
factor 1-exp(-EF/kT) = 0.3706
wrong factor 1-exp(-mu/kT) = -0.6983
q_TF = 2.0997 nm^-1
q_s = 0.7782 nm^-1 = 7.782e+06 cm^-1
Debye q_D = 0.9722 nm^-1; q_D/q_s = 1.2493
1/q_s = 1.285 nm
TEMPERATURE at the example density: T, factor, q_s
77 K: 0.8353, 1.7540 nm^-1
200 K: 0.5007, 1.0513 nm^-1
300 K: 0.3706, 0.7782 nm^-1
400 K: 0.2934, 0.6160 nm^-1
DENSITY at the example temperature: n, EF/kT, q_s, q_D
1e+12 cm^-2: 0.093, 0.1857 nm^-1, 0.1944 nm^-1
5e+12 cm^-2: 0.463, 0.7782 nm^-1, 0.9722 nm^-1
1e+13 cm^-2: 0.926, 1.2679 nm^-1, 1.9443 nm^-1
2e+13 cm^-2: 1.852, 1.7702 nm^-1, 3.8886 nm^-1
NEGLECTED EFFECTS
thermal wavevector k_th = 0.5825 nm^-1
q = 1 k_th: polarizability ratio 0.8981
  layer kappa 13.38; both: interaction +20.2 %
q = 2 k_th: polarizability ratio 0.6375
  layer kappa 11.44; both: interaction +57.1 %
gates, bare denominator at k_th: +0.0017 %
spin splitting: q_s changes -0.04 %
Q valleys at 0.1 eV: q_s changes +2.32 %
Q valleys at 0.2 eV: q_s changes +0.05 %
constant q_s, kappa: impurity energy is kT at r = 0.962 nm
mean electron distance 1/sqrt(pi n) = 2.523 nm
Coulomb energy at that distance / kT = 1.226
uniform kappa: bare exchange lowers dmu/dn by 33.9 %
OK
```
